# Steady fluoride loss per cycle in thermal etching with partial removal

## First half: from one exposure to the steady cycle

One exposure to hydrogen fluoride grows 0.50 nm of fluoride on bare zirconium oxide. The removal step that follows takes one fifth of the layer, which is 0.10 nm. When the same two steps have been repeated many times, each removal takes 0.167 nm, although neither the exposure nor the fraction has changed. These are numbers of a model with round parameters, and the question is where the factor 1.67 comes from.

The parameters are a growth constant $K=0.025\ \mathrm{nm^2/s}$, an exposure $t=10$ s in each cycle, and a removed fraction $f=0.2$. The temperature is 523 K and the HF pressure is 1 Torr.

### Simple case: one exposure on bare oxide

Let $x$ be the thickness of the fluoride layer. HF dissolves at its outer surface with concentration $c_s$, diffuses inward with diffusivity $D$, and is consumed at the buried oxide:

$$\mathrm{ZrO_2+4HF\rightarrow ZrF_4+2H_2O}.$$

Three assumptions enter here. The reaction at the oxide is fast, so the HF concentration there is zero. The water escapes without hindering the reaction. The concentration profile adjusts quickly compared with the growth of the layer, so it is a straight line from $c_s$ to zero. The second half relaxes the first and third of these.

The gradient of a straight profile has magnitude $c_s/x$, so the number of HF molecules reaching the oxide per area and time is

$$J=\frac{Dc_s}{x}.$$

Four HF molecules make one unit of ZrF$_4$. If that unit occupies the volume $v_F$, the layer thickens at the rate

$$\frac{dx}{ds}=\frac{v_F}{4}J=\frac{v_FDc_s}{4x},$$

where $s$ is the running time within an exposure; the letter $t$ is kept for its full length. I write this as

$$\frac{dx}{ds}=\frac{K}{2x},\qquad K=\frac{v_FDc_s}{2}.$$

The 2 in the denominator fixes the convention for $K$. Multiplying by $2x$ gives $2x\,dx=K\,ds$. The left side is the differential of $x^2$, so integration from $x=0$ over the whole exposure gives

$$x^2=Kt .$$

With the other possible convention, $x^2=2K't$, the constant would be $K'=K/2$, and every $K$ below would have to be replaced by $2K'$.

For the example, $Kt=0.025\times10=0.250\ \mathrm{nm^2}$, whose square root is 0.50 nm. If the removal step takes the whole layer, $f=1$, each cycle begins on bare oxide and repeats the first one. The loss per cycle is then

$$y=\sqrt{Kt}\qquad(f=1).$$

Any general formula has to return this value at $f=1$.

### First generalization: exposure of a layer that is already there

Suppose a residual thickness $r$ is present when the exposure begins. I assume that old and new fluoride have the same diffusivity and that HF must cross both. The growth rate then depends on the total thickness, and the same equation holds with a different lower limit:

$$\int_r^L 2x\,dx=\int_0^tK\,ds .$$

The left side is $L^2-r^2$ and the right side is $Kt$, so the thickness $L$ at the end of the exposure obeys

$$L^2=r^2+Kt .$$

Squares of thickness add, whereas thicknesses do not. To see how much fluoride is added, factor the difference of squares, $(L-r)(L+r)=Kt$, and divide:

$$L-r=\frac{Kt}{L+r}.$$

This has a direct reading. The mean of the initial and final thickness is $(L+r)/2$, and the growth is what the rate $K/(2x)$ would give if $x$ stayed at that mean for the whole exposure.

Two limits test the expression. For $r=0$ it gives $L=Kt/L$, which is the bare-oxide law. For $r^2\gg Kt$ the thickness hardly changes, so $L+r\approx2r$ and the growth is $Kt/(2r)$, the initial rate times the exposure. A residual layer therefore slows the next exposure, but the final layer is still thicker than one grown from bare oxide, because $r^2+Kt>Kt$.

### Second generalization: repeated removal of a fixed fraction

A removal step now thins the layer uniformly from $L$ to

$$r=(1-f)L,\qquad 0<f\leq1 .$$

The fraction $f$ is the same in each cycle, whatever the thickness. This is an assumption about the removal chemistry, and the second half returns to it. I also assume that no fluoride grows during the purge or during removal.

Let $L_n$ be the thickness at the end of exposure $n$. The next exposure starts from $(1-f)L_n$, so

$$L_{n+1}^2=(1-f)^2L_n^2+Kt .$$

In a steady cycle $L_{n+1}=L_n=L$. Moving the first term on the right to the left gives

$$\left[1-(1-f)^2\right]L^2=Kt .$$

The bracket is $1-(1-2f+f^2)=2f-f^2=f(2-f)$. Hence

$$L=\sqrt{\frac{Kt}{f(2-f)}} .$$

The fluoride lost per cycle is $y=fL$. Taking $f$ under the root as $f^2$ cancels one factor of $f$:

$$y=\sqrt{\frac{f^2Kt}{f(2-f)}}=\sqrt{\frac{fKt}{2-f}} .$$

The growth formula gives the same result and shows what the factor $2-f$ means. In the steady cycle the growth equals the loss, so $y=Kt/(L+r)$. Since $L+r=L+(1-f)L=(2-f)L$ and $L=y/f$,

$$y=\frac{Kt}{(2-f)\,y/f}\quad\Longrightarrow\quad y^2=\frac{fKt}{2-f}.$$

Thus $2-f$ is the sum of the thicknesses before and after removal, measured in units of $L$.

For the example, $f(2-f)=0.2\times1.8=0.36$, and

$$L=\sqrt{\frac{0.250}{0.36}}\ \mathrm{nm}=0.833\ \mathrm{nm},\qquad y=0.2\times0.833\ \mathrm{nm}=0.167\ \mathrm{nm}.$$

The residual layer is $0.833-0.167=0.667$ nm, with rounding in the last digit. The opening question is answered: the removal step takes one fifth of 0.833 nm instead of one fifth of 0.50 nm, because four fifths of the layer survived each earlier removal. The same survival reduces the growth in one exposure from 0.50 nm to 0.167 nm, and the cycle is steady when the rising loss and the falling growth meet.

As a test, the growth equation was integrated numerically and the thickness that repeats after removal and regrowth was found by a root search. This was done for $f=0.05$, 0.2, 0.5 and 0.9, each with exposures of 2, 10 and 40 s at the same $K$. The losses agreed with the formula to better than one part in a million.

### Limits in the removed fraction

At $f=1$ the denominator is 1 and $y=\sqrt{Kt}=0.50$ nm, as required by the simple case.

For $f\ll1$ the denominator tends to 2, so

$$y\approx\sqrt{\frac{fKt}{2}},\qquad L=\frac yf\approx\sqrt{\frac{Kt}{2f}} .$$

The loss vanishes as the square root of $f$, more slowly than $f$ itself, because a less effective removal step works on a thicker layer. At $f=0$ there is no steady cycle at all: the map becomes $L_{n+1}^2=L_n^2+Kt$, and the layer grows without limit.

Between these limits the response to a small change of $f$ follows from the logarithm of the result,

$$2\ln y=\ln f+\ln(Kt)-\ln(2-f).$$

Differentiate with respect to $\ln f$, using $d/d\ln f=f\,d/df$, at fixed $Kt$. The first term gives 1. The last gives $+f/(2-f)$, because the derivative of $-\ln(2-f)$ is $+1/(2-f)$. Therefore

$$\frac{d\ln y}{d\ln f}=\frac12\left(1+\frac f{2-f}\right)=\frac1{2-f}.$$

The exponent rises from 1/2 at small $f$ to 1 at complete removal. At $f=0.2$ it is $1/1.8=0.556$, so a 10 % change of $f$ changes the loss by about 5.6 %. Numerical integration with $f$ raised and lowered by 1 % gave the same 0.556. Over a larger interval, halving $f$ from 0.2 to 0.1 lowers the loss from 0.167 to 0.115 nm, a reduction of 31 % instead of 50 %.

### Approach to the steady cycle

A fixed point matters in practice if the process reaches it. Write $q=(1-f)^2$ and $u_n=L_n^2$, and let $u=L^2$ be the steady value. The map and the steady condition are

$$u_{n+1}=qu_n+Kt,\qquad u=qu+Kt .$$

Subtracting the second from the first removes $Kt$:

$$u_{n+1}-u=q(u_n-u).$$

Since $0\leq q<1$ for $0<f\leq1$, the deviation of the squared thickness shrinks by the factor $q$ in every cycle, from any starting thickness. The steady cycle is therefore unique and is approached without oscillation.

On bare oxide the first exposure gives $u_1=Kt$. The steady condition says $Kt=(1-q)u$, so $u_1-u=-qu$. Applying the factor $q$ another $n-1$ times gives $u_n-u=-q^nu$, and the loss in cycle $n$ is

$$y_n=f\sqrt{u_n}=y\sqrt{1-(1-f)^{2n}} .$$

For $f=0.2$, $q=0.64$. The first loss is $0.167\sqrt{0.36}=0.100$ nm, the second is 0.128 nm, the fifth is 0.157 nm and the tenth is 0.166 nm. Cycle 9 is the first within 1 % of the steady loss. If the process starts with 3 nm of fluoride, the first removal takes 0.608 nm and the losses fall toward the same limit. Forty numerically integrated cycles, started from $10^{-4}$ nm and from 3 nm, both ended within one part in a million of $y$.

For small $f$, $\ln q=2\ln(1-f)\approx-2f$, so the deviation of $L^2$ falls by a factor $e$ in about $1/(2f)$ cycles. At $f=1$, $q=0$ and the first cycle is already steady.

The first-cycle ratio also offers a way to find $f$ within this model. For a start on bare oxide, $\rho=y_1/y=\sqrt{f(2-f)}$. Since $f(2-f)=1-(1-f)^2$, squaring and rearranging gives $(1-f)^2=1-\rho^2$, and hence

$$f=1-\sqrt{1-\rho^2}.$$

With $\rho=0.100/0.167=0.6$ this returns $f=1-0.8=0.2$. The inferred value is sensitive to the assumptions: for a true $f=0.2$, two variants treated in the second half give 0.15 (interface length $A=0.2$ nm) and 0.13 (random clearing). The constant $K$ then follows from $y^2=fKt/(2-f)$.

## Second half: oxide loss, exposure time and limits of the result

The first half considered a fluoride layer that grows as $dx/ds=K/(2x)$ during an exposure $t$ and is then thinned uniformly from $L$ to $r=(1-f)L$. With $v_F$ the volume of one ZrF$_4$ unit, $D$ the HF diffusivity and $c_s$ the HF concentration at the outer surface, $K=v_FDc_s/2$. In the steady cycle

$$L^2-r^2=f(2-f)L^2=Kt,\qquad y=fL=\sqrt{\frac{fKt}{2-f}} .$$

The example has $Kt=0.250\ \mathrm{nm^2}$, $f=0.2$, $L=0.833$ nm, $r=0.667$ nm and $y=0.167$ nm.

### From fluoride loss to etched oxide

The formula counts fluoride thickness. The oxide recedes by a smaller amount, because a Zr atom occupies more volume in the fluoride. In the steady cycle the number of Zr atoms removed as fluoride equals the number converted from oxide. Per unit area this reads

$$\frac{y}{v_F}=\frac{h}{v_{ox}}\quad\Longrightarrow\quad h=y\,\frac{v_{ox}}{v_F},$$

where $h$ is the oxide thickness etched per cycle and $v_{ox}$ the oxide volume per Zr atom. Rough densities of 5.7 g/cm³ for the oxide and 4.4 g/cm³ for the fluoride give $v_{ox}=0.0359$ and $v_F=0.0631\ \mathrm{nm^3}$, a ratio of 1.76. Hence $h=0.167/1.76=0.095$ nm, or 0.95 Å, per cycle.

Before the steady cycle is reached the two counts differ. On bare oxide the first exposure creates 0.50 nm of fluoride while the first removal takes 0.10 nm. The oxide consumption starts above its steady value and the fluoride loss starts below it.

### Dependence on exposure

At fixed $K$ and $f$, $y$ is proportional to $\sqrt t$. Doubling the exposure raises the loss from 0.167 to 0.236 nm, a factor $\sqrt2$. The loss does not saturate in this model, although its slope falls: a 10 % longer exposure gives about 5 % more loss.

Suppose purge and removal together take a fixed time $t_0$, and $f$ does not depend on $t$. The etch rate is then proportional to $\sqrt t/(t+t_0)$. The derivative of its logarithm is

$$\frac1{2t}-\frac1{t+t_0}=\frac{t_0-t}{2t(t+t_0)},$$

which is positive for $t<t_0$ and negative for $t>t_0$. Under these conditions the rate is greatest when the exposure lasts as long as the rest of the cycle.

### Generalization to a finite interface reaction

Now let the reaction at the oxide have a finite speed $k$, so that it consumes $kc_i$ molecules per area and time at the interface concentration $c_i$. The diffusive supply must match this:

$$\frac{D(c_s-c_i)}x=kc_i .$$

Solving for the concentration gives $c_i=Dc_s/(D+kx)$, and the flux is $kc_i=Dc_s/(x+D/k)$. The finite reaction acts like an additional thickness $D/k$. With $A=2D/k$ the growth law becomes

$$\frac{dx}{ds}=\frac K{2x+A}.$$

Multiply by the denominator and integrate from $r$ to $L$:

$$L^2-r^2+A(L-r)=Kt .$$

In the steady cycle $L-r=y$. Also $L^2-r^2=f(2-f)L^2$, which is $y^2(2-f)/f$ because $L=y/f$. Thus

$$\frac{2-f}f\,y^2+Ay=Kt .$$

For $A=0$ the earlier result returns. When $Ay$ dominates, $y\approx Kt/A$: the loss is linear in $t$ and independent of $f$, because growth no longer depends on the thickness of the layer.

For the example $(2-f)/f=9$. With an assumed $A=0.2$ nm, the positive root of the quadratic is

$$y=\frac{-0.2+\sqrt{0.04+4\times9\times0.250}}{18}\ \mathrm{nm}=0.156\ \mathrm{nm},$$

which is 6.4 % below the parabolic result. Numerical integration of the modified cycle gave the same loss.

### Generalization to HF stored in the layer

The straight profile ignores the HF needed to fill the layer. To measure that omission, let $z$ be the depth from the outer surface and $c(z,s)$ the HF concentration, with

$$\frac{\partial c}{\partial s}=D\frac{\partial^2c}{\partial z^2},\quad c(0)=c_s,\quad c(x)=0,\quad \frac{dx}{ds}=-\frac{v_FD}4\left.\frac{\partial c}{\partial z}\right|_{x}.$$

The minus sign appears because the concentration falls inward while the layer grows. Define the moment $M=\int_0^xzc\,dz$. Its moving upper limit contributes nothing, since $c(x)=0$. Integration by parts then gives

$$\frac{dM}{ds}=D\left[z\frac{\partial c}{\partial z}\right]_0^x-D\int_0^x\frac{\partial c}{\partial z}dz=Dx\left.\frac{\partial c}{\partial z}\right|_x+Dc_s .$$

The last sign is positive because the integral of the gradient is $c(x)-c(0)=-c_s$. The boundary condition replaces the remaining gradient term by $-(4/v_F)x\,dx/ds$. Multiplying by $v_F/2$ and using $K=v_FDc_s/2$,

$$\frac{v_F}2\frac{dM}{ds}=-\frac{d(x^2)}{ds}+K .$$

Assume that the purge empties the layer of HF without further growth, so $M=0$ at the start of each exposure. At its end, to leading order in the stored amount, the profile is $c_s(1-z/L)$ and $M=c_s(L^2/2-L^2/3)=c_sL^2/6$. Let $S=c_sv_F/4$, the dissolved HF per ZrF$_4$ unit at the surface divided by the four molecules that the unit consumes. Then $v_FM/2=SL^2/3$, and integration over the exposure gives

$$L^2-r^2+\frac S3L^2=Kt,\qquad L^2=\frac{Kt}{f(2-f)+S/3}.$$

For $S\to0$ at fixed $K$ the parabolic result returns. The condition is $S\ll3f(2-f)$, which becomes more demanding at small $f$, where a thick layer must be refilled in every cycle.

The shift depends on the assumption that the stored HF leaves without reacting. If it instead diffuses to both surfaces during the purge, with $c=0$ at the outer one, the moment equation holds without the term $K$. Emptying the layer then adds $v_FM/2=SL^2/3$ to $x^2$, which cancels the shift and restores the parabolic result, with $L$ now the thickness at the end of the purge. The numbers below are for no growth during the purge.

With an assumed $S=0.01$, the relation $K=2DS$ gives $D=1.25\ \mathrm{nm^2/s}$. The filling time is of order $L^2/D=0.69/1.25\approx0.6$ s, short compared with 10 s. A numerical solution of the diffusion problem with its moving boundary, which does not assume the parabolic law, gave losses lower by 0.46 % for $S=0.01$ and by 0.91 % for $S=0.02$ at the same $K$. The formula reproduces both shifts to within 5 % of the shift.

### Pressure tail and temperature

If HF remains after the valve closes, growth continues. Let its pressure decay as $e^{-s/\tau}$ in a purge much longer than $\tau$, and let $c_s$, and therefore $K$, be proportional to pressure. The gain in $x^2$ is the integral of $K$ over time, and the tail adds $K\tau$. The exposure $t$ is replaced by $t+\tau$. With $\tau=1$ s the loss rises by the factor $\sqrt{11/10}$, to 0.175 nm, or by 4.9 %. For $\tau\ll t$ the relative change is $\tau/(2t)$.

If $K$ is proportional to $e^{-E/k_BT}$ and $f$ is held fixed, then $y\propto\sqrt K$ gives

$$\frac{\Delta y}y\approx\frac{E\,\Delta T}{2k_BT^2}.$$

For an assumed $E=0.5$ eV and a drift of 5 K, integration with the changed $K$ gives 0.176 nm, an increase of 5.4 %.

### What "a fixed fraction" has to mean

The derivation used uniform thinning. Suppose instead that each removal clears a random fraction $f$ of the area down to the oxide and leaves the rest untouched. Just before a removal, a site has had $n$ exposures since it was last cleared with probability $f(1-f)^{n-1}$: it was cleared once and then survived $n-1$ removals. Its thickness is $\sqrt{nKt}$, provided HF crosses each site only vertically, which requires cleared patches much wider than the layer is thick. Clearing does not depend on age, so the mean loss is $f$ times the mean thickness:

$$y_p=f\sqrt{Kt}\sum_{n=1}^{\infty}f(1-f)^{n-1}\sqrt n .$$

At $f=1$ the first term alone survives and $y_p=\sqrt{Kt}$, as before. At $f=0.2$ the sum gives 0.205 nm, 23 % above uniform thinning with the same $f$ and $Kt$. A simulation of 100,000 independent sites, averaged over the last 50 of 100 cycles, also gave 0.205 nm.

The sign of the difference can be derived. The growth from residual $r$ is $G(r)=\sqrt{r^2+Kt}-r$. Its second derivative, $Kt/(r^2+Kt)^{3/2}$, is positive, so spreading the thickness about a given mean raises the mean growth. Thin places gain more than thick places lose. In either steady cycle the mean growth must equal the mean loss, $f\bar r/(1-f)$ for $f<1$, which increases with the mean residual $\bar r$, while $G$ decreases. Higher growth therefore moves the balance to a larger $\bar r$ and a larger loss.

Both kinds of removal give $y\propto\sqrt t$, so that dependence cannot tell them apart.

A third kind behaves differently. If removal takes a fixed thickness $R$ and $L\geq R$, the steady condition is $L^2-(L-R)^2=Kt$, or $2LR-R^2=Kt$. The layer adjusts to $L=(Kt+R^2)/(2R)$ while the loss stays at $R$. The condition $L\geq R$ means $Kt\geq R^2$; longer exposures then thicken the layer without etching more per cycle. A removal reaction at the outer surface with constant rate and duration is of this kind. A fixed fraction follows if the removal rate is proportional to thickness, $dx/ds=-\kappa x$, which gives $f=1-e^{-\kappa t_r}$ for a removal time $t_r$.

### Beside real zirconium oxide etching

Thermal etching of ZrO$_2$ by HF and a ligand-exchange reactant near 523 K can remove roughly 0.1 nm of oxide per cycle, but the amount depends strongly on the reactant and on whether the film is amorphous or crystalline. Reported etch per cycle usually levels off with HF exposure; the fixed-fraction result, which keeps rising as $\sqrt t$, does not reproduce a true plateau. The example gives about 0.1 nm of oxide per cycle because $K$ and $f$ were chosen to give that amount, so the agreement in this number is no evidence for the model. Gas supply is no limit on an open flat surface here: $3.4\times10^6$ HF molecules arrive per nm² and second, while the reaction at the oxide consumes at most 1.2 in the steady cycle, at the start of an exposure. Filling an empty layer with HF draws more at first, about 13 after 1 ms for $S=0.01$ in the continuum description, which is still far below the supply. The diffusion length at that time is 0.035 nm, much less than one ZrF$_4$ unit, and the filled layer holds about 0.26 HF per nm², so this figure indicates an order of magnitude at best. This says nothing about deep, narrow structures.

Uniform removal of a continuous layer is a doubtful assumption at this thickness. One ZrF$_4$ unit measures about 0.40 nm, the cube root of its volume. The layer before removal is about two units thick, and the loss is 0.42 of a unit. The loss is therefore an average over area, and some unevenness is unavoidable. Random clearing of wide, independent patches moves the result by 23 % in this model; the other shifts found here are each below 7 % for their assumed parameters. For patches as narrow as one unit, HF also enters through the side walls of cleared regions and reaches the oxide faster than independent sites allow, so the 23 % neither describes nor bounds unevenness on that scale. The continuum diffusion law is itself rough at two units of thickness, and none of these estimates measures that error. The calculated values are collected in the numerical output.

## Computed values

```
Parabolic constant K = 0.025 nm^2/s
Exposure t = 10 s, removed fraction f = 0.2
Temperature = 523 K, HF pressure = 1.0 Torr
K*t = 0.250 nm^2
f*(2-f) = 0.360
Layer before removal L = 0.8333 nm
Layer after removal = 0.6667 nm
Fluoride loss per cycle, formula = 0.1667 nm
Fluoride loss per cycle, integrated = 0.1667 nm
Rough densities: oxide 5.7, fluoride 4.4 g/cm^3
Volume per Zr: oxide 0.0359, fluoride 0.0631 nm^3
Volume ratio fluoride/oxide = 1.758
Oxide etched per cycle = 0.0948 nm = 0.95 angstrom
Zr removed per cycle = 2.64 atoms/nm^2
Loss in cycle n, starting from nearly bare oxide:
  n = 1: 0.1000 nm
  n = 2: 0.1281 nm
  n = 3: 0.1432 nm
  n = 5: 0.1575 nm
  n = 10: 0.1657 nm
First cycle within 1 % of steady loss: 9
Loss in cycle 1 from a 3 nm layer = 0.6083 nm
Steady loss for other fractions, same K*t:
  f = 0.1: 0.1147 nm
  f = 0.5: 0.2887 nm
  f = 1.0: 0.5000 nm
Steady loss at doubled exposure = 0.2357 nm
d ln(loss)/d ln(f), integrated = 0.5556
Neglected effects (loss, change from formula):
  HF storage, S = 0.01: 0.1659 nm, -0.46 %
  HF storage, S = 0.02: 0.1651 nm, -0.91 %
  HF diffusivity implied by S = 0.01: 1.25 nm^2/s
  Interface reaction, A = 0.2 nm: 0.1559 nm, -6.44 %
  HF tail 1 s in 30 s purge: 0.1748 nm, +4.88 %
  Patchy removal, sum: 0.2051 nm, +23.08 %
  Patchy removal, random sites: 0.2053 nm
  +5 K at 0.5 eV activation: 0.1757 nm, +5.39 %
HF arriving = 3.43e+06 per nm^2 per s
Largest HF demand = 1.19 per nm^2 per s
Demand/supply = 3.5e-07
Size of one ZrF4 unit = 0.398 nm
Loss / unit size = 0.42, L / unit size = 2.09
```
